# Why series resistance makes a passivating anode bistable: verification in Python

```python
"""
Bistability of a passivating anode held by a potentiostat through a series
resistance.

Result under test: with V = E + R*i and an N-shaped steady curve i = f(E),
there is a window of V with two stable states and one saddle if and only if
R > R_c = 1/max(-df/dE).  The window is bounded by the folds df/dE = -1/R.

Symbols (V, A/cm2, ohm cm2, F/cm2, s, cm):
  E      interfacial potential        V      potential set by the potentiostat
  theta  film coverage                R      series resistance times area
  A_act  bare-metal current at E_p    b      e-fold potential of dissolution
  E_p    half-coverage potential      w      width of the coverage step
  i_pass passive leakage current      C, tau capacitance, film relaxation time
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Rough typical values: nickel in stirred 0.5 M sulfuric acid
A_act, E_p, w, i_pass = 20e-3, 0.35, 0.020, 1e-5
tafel = 0.120
b = tafel / np.log(10)
C, tau = 40e-6, 1.0
kappa, gap_short, gap_long, width = 0.2, 1.0, 4.0, 1.0
R_small, R_big = gap_short / kappa, gap_long / kappa
a = w / b


def coverage(E):
    return expit((E - E_p) / w)


def bare_current(E, A=A_act):
    return A * np.exp((E - E_p) / b)


def curve(E, A=A_act):
    return bare_current(E, A) * expit(-(E - E_p) / w) + i_pass


def slope(E, A=A_act):
    s = coverage(E)
    return bare_current(E, A) * (1 - s) * (a - s) / w


# ---- Shape of the curve: closed forms against numerical search ----
E_peak = E_p + w * np.log(a / (1 - a))
s_steep = (1 + 2 * a + np.sqrt(1 + 4 * a - 4 * a**2)) / 4
E_steep = E_p + w * np.log(s_steep / (1 - s_steep))
R_c = -1 / slope(E_steep)

E_grid = np.linspace(E_p - 0.4, E_p + 0.6, 20001)
h = 1e-5
numeric_slope = (curve(E_grid + h) - curve(E_grid - h)) / (2 * h)
assert np.max(np.abs(numeric_slope - slope(E_grid))) < 1e-6
found = minimize_scalar(lambda E: -curve(E), bounds=(E_p - 0.2, E_p + 0.2),
                        method="bounded", options={"xatol": 1e-9})
assert abs(found.x - E_peak) < 1e-6
assert abs(-1 / numeric_slope.min() / R_c - 1) < 1e-5
assert abs(E_grid[numeric_slope.argmin()] - E_steep) < 2e-4
# a single minimum of the slope: it falls once and rises once after its maximum
after_max = numeric_slope[numeric_slope.argmax():numeric_slope.argmin()]
assert np.all(np.diff(after_max) < 1e-9)
assert np.all(np.diff(numeric_slope[numeric_slope.argmin():]) > -1e-9)


def folds(R, A=A_act):
    """Interfacial potentials of the two folds, then V_low and V_high."""
    def turning(E):
        return 1 + R * slope(E, A)
    E1 = brentq(turning, E_peak, E_steep, xtol=1e-14)
    E2 = brentq(turning, E_steep, E_p + 0.6, xtol=1e-14)
    return E1, E2, E2 + R * curve(E2, A), E1 + R * curve(E1, A)


E1, E2, V_low, V_high = folds(R_big)


# ---- Load-line intersections counted on a grid ----
def crossings(V, R):
    mismatch = curve(E_grid) - (V - E_grid) / R
    return int(np.sum(mismatch[1:] * mismatch[:-1] < 0))


for V in np.arange(E_p + 0.00037, E_p + 0.3, 0.001):
    assert crossings(V, R_big) == (3 if V_low < V < V_high else 1)
    assert crossings(V, R_small) == 1
for factor, expected in ((0.98, False), (1.02, True)):
    total = E_grid + factor * R_c * curve(E_grid)
    assert bool(np.any(np.diff(total) < 0)) == expected

# ---- Width of the window just above onset ----
h3 = 1e-4
third = (slope(E_steep + h3) - 2 * slope(E_steep) + slope(E_steep - h3)) / h3**2
excess = 0.002
R_near = R_c * (1 + excess)
width_law = 4 / 3 * excess * np.sqrt(2 * excess / (R_near * third))
near = folds(R_near)
width_near = near[3] - near[2]
assert abs(width_near / width_law - 1) < 0.01


# ---- Dynamics with a slow film ----
def rates(y, V, R, film_time=tau):
    E, theta = y
    i = (1 - theta) * bare_current(E) + i_pass
    return np.array([((V - E) / R - i) / C, (coverage(E) - theta) / film_time])


def jacobian(E, V, R, film_time=tau):
    y = np.array([E, coverage(E)])
    columns = []
    for k in range(2):
        step = np.zeros(2)
        step[k] = 1e-6
        columns.append((rates(y + step, V, R, film_time)
                        - rates(y - step, V, R, film_time)) / 2e-6)
    return np.array(columns).T


def loop_gain(E, R):
    s = coverage(E)
    frozen = (1 - s) * bare_current(E) / b
    return R * bare_current(E) * s * (1 - s) / w / (1 + R * frozen)


def film_map(theta, V, R):
    """Coverage demanded by the potential that a given coverage sets up."""
    E = brentq(lambda x: (V - x) / R - (1 - theta) * bare_current(x) - i_pass,
               E_p - 0.5, E_p + 0.7, xtol=1e-15)
    return coverage(E)


V_mid = 0.5 * (V_low + V_high)
brackets = [(E_p - 0.4, E1), (E1, E2), (E2, E_p + 0.6)]
states = [brentq(lambda E: E + R_big * curve(E) - V_mid, lo, hi, xtol=1e-15)
          for lo, hi in brackets]
eigen, gains = [], []
for index, E in enumerate(states):
    J = jacobian(E, V_mid, R_big)
    static = 1 / R_big + slope(E)
    assert abs(np.linalg.det(J) / (static / (C * tau)) - 1) < 1e-4
    assert np.trace(J) < 0 and J[0, 1] > 0 and J[1, 0] > 0
    values = np.linalg.eigvals(J)
    assert np.all(np.abs(np.imag(values)) == 0)
    top = np.max(np.real(values))
    assert (top > 0) == (index == 1)
    g = loop_gain(E, R_big)
    d = 1e-5
    th = coverage(E)
    g_map = (film_map(th + d, V_mid, R_big)
             - film_map(th - d, V_mid, R_big)) / (2 * d)
    assert abs(g_map - g) < 1e-3 * max(g, 0.1)
    assert (g > 1) == (static < 0)
    # slow-film limit; corrections are of order R*C/tau
    assert abs(top - (g - 1) / tau) < 0.01 * abs(g - 1) / tau
    eigen.append(top)
    gains.append(g)
# instantaneous-film limit of the saddle's growth rate
fast = np.max(np.real(np.linalg.eigvals(
    jacobian(states[1], V_mid, R_big, 1e-8))))
fast_law = -(1 / R_big + slope(states[1])) / C
assert abs(fast / fast_law - 1) < 1e-3


def settle(V, R, E0, theta0):
    run = solve_ivp(lambda t, y: rates(y, V, R), (0, 1000), [E0, theta0],
                    method="LSODA", rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[0, -1]


# bare and filmed starts, 1 mV either side of each fold
mV = 1e-3
assert settle(V_high - mV, R_big, E_p - 0.1, 0.0) < E1
assert settle(V_high + mV, R_big, E_p - 0.1, 0.0) > E2
assert settle(V_low + mV, R_big, V_low, 1.0) > E2
assert settle(V_low - mV, R_big, V_low, 1.0) < E1
# the saddle separates the two outcomes
for sign, target in ((-1, states[0]), (1, states[2])):
    end = settle(V_mid, R_big, states[1] + sign * mV,
                 coverage(states[1]) + sign * 0.01)
    assert abs(end - target) < 1e-5
# below the critical resistance both starts agree
for V in np.linspace(E_p, E_p + 0.15, 7):
    assert abs(settle(V, R_small, E_p - 0.1, 0.0)
               - settle(V, R_small, V, 1.0)) < 1e-5

# ---- Neglected: lateral patterns on an electrode filling the cell ----
k = np.pi / width
R_lateral = np.tanh(k * gap_long) / (kappa * k)
nx, nz = 20, 200
dx, dz = width / nx, gap_long / nz
main = -2 * np.ones(nx)
main[0] = main[-1] = -1          # insulating side walls
Dx = diags([np.ones(nx - 1), main, np.ones(nx - 1)], [-1, 0, 1]) / dx**2
m = nz - 1
Dz = diags([np.ones(m - 1), -2 * np.ones(m), np.ones(m - 1)],
           [-1, 0, 1]) / dz**2
surface = np.cos(k * (np.arange(nx) + 0.5) * dx)
source = np.zeros((nx, m))
source[:, 0] = -surface / dz**2
laplace = (kron(Dx, identity(m)) + kron(identity(nx), Dz)).tocsc()
phi = spsolve(laplace, source.ravel()).reshape(nx, m)
i_wall = kappa * (3 * surface - 4 * phi[:, 0] + phi[:, 1]) / (2 * dz)
R_solved = surface @ surface / (surface @ i_wall)
assert abs(R_solved / R_lateral - 1) < 0.01
assert R_lateral < R_c

# ---- Neglected: nickel build-up and diffusion potential ----
# Assumes undissociated bisulfate and a dissolution rate independent of pH.
# If hydroxide promotes dissolution, the fold shift can vanish or change sign.
# The diffusion potential is held at its value for the unshifted upper fold.
F = const.physical_constants["Faraday constant"][0]
T = 298.15
thermal = const.k * T / const.e
c_acid, D_ion, delta = 0.5e-3, 7e-6, 50e-4     # mol/cm3, cm2/s, cm
i_fold = curve(E1)
flux = i_fold / (2 * F)
q = flux * delta / D_ion
c_H = 2 * c_acid + q - np.sqrt((2 * c_acid + q)**2 - 3 * c_acid**2)
c_Ni = (c_acid**2 / c_H - c_H) / 2
phi_diff = thermal * np.log(c_acid / c_H)


def ion_profile(z, y):
    """Nickel, proton, anion and reduced potential; z points outward."""
    ni, proton, anion, _ = y
    field = -2 * flux / D_ion / (4 * ni + proton + anion)
    return [-flux / D_ion - 2 * ni * field, -proton * field,
            anion * field, field]


ions = solve_ivp(ion_profile, (delta, 0), [0, c_acid, c_acid, 0],
                 rtol=1e-9, atol=1e-14).y[:, -1]
assert abs(ions[1] / c_H - 1) < 1e-5 and abs(ions[0] / c_Ni - 1) < 1e-5
assert abs(ions[3] * thermal / phi_diff - 1) < 1e-5
V_high_shift = folds(R_big, A_act * np.exp(-phi_diff / b))[3] - V_high

# ---- Neglected: hydrogen evolution and heating ----
i0_hydrogen = 1e-5
i_hydrogen = i0_hydrogen * np.exp(-states[0] / b)
heat = curve(states[0])**2 * R_big
heating_rate = heat / (gap_long * 4.18) * 3600   # water-like J/(cm3 K)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("Potentials against the standard hydrogen electrode")
show("Bare current at E_p, A", A_act * 1e3, "mA/cm2")
show("E_p", E_p, "V")
show("Film step width w", w * 1e3, "mV")
show("Tafel slope", tafel * 1e3, "mV/decade")
show("e-fold potential b", b * 1e3, "mV")
show("a = w/b", a, "(none)")
show("Passive leakage", i_pass * 1e3, "mA/cm2")
show("Capacitance", C * 1e6, "uF/cm2")
show("Film time tau", tau, "s")
show("Conductivity", kappa, "S/cm")
print(f"Electrolyte paths: {gap_short:.1f} and {gap_long:.1f} cm")
print(f"R for these paths: {R_small:.1f} and {R_big:.1f} ohm cm2")
print(f"Peak: {E_peak:.4f} V, {curve(E_peak)*1e3:.2f} mA/cm2")
print(f"Steepest fall: {E_steep:.4f} V, {curve(E_steep)*1e3:.2f} mA/cm2")
show("Coverage at steepest fall", s_steep, "(none)")
show("Steepest slope", slope(E_steep) * 1e3, "mS/cm2")
show("Critical resistance R_c", R_c, "ohm cm2")
print(f"Upper fold, R={R_big:.0f}: E={E1:.4f} V, V={V_high:.4f} V")
print(f"Lower fold, R={R_big:.0f}: E={E2:.4f} V, V={V_low:.4f} V")
print(f"Fold currents: {curve(E1)*1e3:.3f}, {curve(E2)*1e3:.3f} mA/cm2")
for R in (8.0, 10.0, 20.0, 40.0):
    edge = folds(R)
    print(f"Window width at R={R:.0f} ohm cm2: {(edge[3]-edge[2])*1e3:.3f} mV")
print(f"Width at R=1.002 R_c: {width_near*1e6:.3f} uV")
print(f"Onset law there: {width_law*1e6:.3f} uV")
show("Mid-window V", V_mid, "V")
for name, E, rate, g in zip(("Active", "Middle", "Passive"),
                            states, eigen, gains):
    print(f"{name}: E={E:.4f} V, i={curve(E)*1e3:.3f} mA/cm2")
    print(f"  coverage={coverage(E):.4f}, slope={slope(E)*1e3:.2f} mS/cm2")
    print(f"  loop gain={g:.4f}, leading rate={rate:.4f} 1/s")
show("Middle rate, instantaneous film", fast, "1/s")
show("R_big*C", R_big * C * 1e3, "ms")
show("Electrode width", width, "cm")
show("Lateral-mode resistance", R_lateral, "ohm cm2")
show("Diffusion layer", delta * 1e4, "um")
show("Ion diffusivity", D_ion, "cm2/s")
show("Surface nickel at upper fold", c_Ni * 1e3, "mol/L", 3)
show("Surface proton at upper fold", c_H * 1e3, "mol/L", 3)
show("Diffusion potential, undissociated bisulfate", phi_diff * 1e3, "mV", 3)
show("Upper fold shift from it, if dissolution is pH-independent", V_high_shift * 1e3, "mV", 3)
show("Hydrogen exchange current", i0_hydrogen * 1e3, "mA/cm2", 2)
show("Hydrogen current, active state", i_hydrogen * 1e3, "mA/cm2", 2)
show("Joule heat, active state", heat * 1e3, "mW/cm2", 3)
show("Electrolyte Joule heating rate without losses", heating_rate, "K/h", 2)
print("ALL CHECKS PASSED")
```

Output:

```
Potentials against the standard hydrogen electrode
Bare current at E_p, A: 20 mA/cm2
E_p: 0.35 V
Film step width w: 20 mV
Tafel slope: 120 mV/decade
e-fold potential b: 52.12 mV
a = w/b: 0.3838 (none)
Passive leakage: 0.01 mA/cm2
Capacitance: 40 uF/cm2
Film time tau: 1 s
Conductivity: 0.2 S/cm
Electrolyte paths: 1.0 and 4.0 cm
R for these paths: 5.0 and 20.0 ohm cm2
Peak: 0.3405 V, 10.29 mA/cm2
Steepest fall: 0.3766 V, 6.98 mA/cm2
Coverage at steepest fall: 0.7906 (none)
Steepest slope: -141.8 mS/cm2
Critical resistance R_c: 7.05 ohm cm2
Upper fold, R=20: E=0.3486 V, V=0.5503 V
Lower fold, R=20: E=0.4300 V, V=0.4636 V
Fold currents: 10.083, 1.682 mA/cm2
Window width at R=8 ohm cm2: 2.379 mV
Window width at R=10 ohm cm2: 12.090 mV
Window width at R=20 ohm cm2: 86.717 mV
Window width at R=40 ohm cm2: 267.335 mV
Width at R=1.002 R_c: 4.475 uV
Onset law there: 4.473 uV
Mid-window V: 0.507 V
Active: E=0.3210 V, i=9.297 mA/cm2
  coverage=0.1901, slope=89.94 mS/cm2
  loop gain=0.3868, leading rate=-0.6132 1/s
Middle: E=0.3817 V, i=6.264 mA/cm2
  coverage=0.8297, slope=-139.45 mS/cm2
  loop gain=1.5261, leading rate=0.5259 1/s
Passive: E=0.5032 V, i=0.188 mA/cm2
  coverage=0.9995, slope=-5.49 mS/cm2
  loop gain=0.1667, leading rate=-0.8332 1/s
Middle rate, instantaneous film: 2236 1/s
R_big*C: 0.8 ms
Electrode width: 1 cm
Lateral-mode resistance: 1.592 ohm cm2
Diffusion layer: 50 um
Ion diffusivity: 7e-06 cm2/s
Surface nickel at upper fold: 0.0349 mol/L
Surface proton at upper fold: 0.466 mol/L
Diffusion potential, undissociated bisulfate: 1.79 mV
Upper fold shift from it, if dissolution is pH-independent: -6.8 mV
Hydrogen exchange current: 0.01 mA/cm2
Hydrogen current, active state: 2.1e-05 mA/cm2
Joule heat, active state: 1.73 mW/cm2
Electrolyte Joule heating rate without losses: 0.37 K/h
ALL CHECKS PASSED
```
